# Dangling-bond filling and the shape of a threefold silicon atom: verification in Python

```python
"""Dangling bond on a threefold silicon atom: s-electron count and shape.

Result under test: with one electron in each back-bond hybrid, the atom holds
    N_s = 1 + (n - 1) f      s electrons,
n = electrons in the dangling hybrid (0, 1, 2), f = its s fraction.
The promotion energy is then -(n - 1) * gap * f + constant, gap = e_p - e_s,
so that filling the dangling hybrid drives the atom from planar to pyramidal.
Geometry: tilt = angle of each bond below the plane normal to the axis;
orthogonal hybrids along the bonds require f = 2 tan(tilt)^2.
With q electrons per back-bond hybrid: N_s = q (1 - f) + n f.
Example: SiH4 less one H, with charge 1 - n, by frozen-core MP2/6-31++G**.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from pyscf import gto, scf, mp
from pyscf.scf import atom_hf
from pyscf.lo.iao import iao, reference_mol
from pyscf.lo.orth import vec_lowdin

BASIS = "6-31++g**"
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
RYDBERG_EV = constants.physical_constants[
    "Rydberg constant times hc in eV"][0]


def s_fraction(tilt):
    return 2.0 * np.tan(tilt) ** 2


def bond_directions(tilt):
    phi = 2.0 * np.pi * np.arange(3) / 3.0
    return np.column_stack([np.cos(tilt) * np.cos(phi),
                            np.cos(tilt) * np.sin(phi),
                            -np.sin(tilt) * np.ones(3)])


def bond_angle_deg(tilt):
    u = bond_directions(tilt)
    return np.degrees(np.arccos(u[0] @ u[1]))


# ---- hybrids from orthogonality; s count from the energy response ----------
def bond_hybrids(tilt):
    u = bond_directions(tilt)
    cosine = u[0] @ u[1]
    a = -cosine / (1.0 - cosine)
    return np.column_stack([np.sqrt(a) * np.ones(3), np.sqrt(1.0 - a) * u])


def band_energy(hybrids, n, s_shift, partner_level, coupling):
    """Energy of s, px, py, pz and three partner orbitals."""
    h = np.zeros((7, 7))
    h[0, 0] = s_shift
    h[4:, 4:] = partner_level * np.eye(3)
    h[4:, :4] = -coupling * hybrids
    h[:4, 4:] = h[4:, :4].T
    levels = np.linalg.eigvalsh(h)
    return 2.0 * levels[:3].sum() + n * levels[3]


count_error = 0.0
for tilt in np.radians([0.0, 8.0, 19.0, 27.0, 35.0]):
    hyb = bond_hybrids(tilt)
    assert np.allclose(hyb @ hyb.T, np.eye(3), atol=1e-12)
    dangling = np.linalg.svd(hyb)[2][3]
    f = s_fraction(tilt)
    assert abs(dangling[0] ** 2 - f) < 1e-10
    cos_formula = -(1.0 - f) / (2.0 + f)
    assert abs(np.cos(np.radians(bond_angle_deg(tilt))) - cos_formula) < 1e-10
    for n in (0, 1, 2):
        for partner in (0.0, -2.0, 1.5):
            step, v = 1e-3, 3.0
            response = (band_energy(hyb, n, step, partner, v)
                        - band_energy(hyb, n, -step, partner, v)) / (2 * step)
            q = 1.0 + partner / np.hypot(partner, 2.0 * v)
            assert abs(response - (q * (1.0 - f) + n * f)) < 1e-5
            if partner == 0.0:
                err = abs(response - (1.0 + (n - 1) * f))
                count_error = max(count_error, err)
assert count_error < 1e-5

# ---- order of the minima for arbitrary filling-independent energies --------
rng = np.random.default_rng(4)
f_grid = np.linspace(0.0, 1.0, 401)
for trial in range(200):
    rest = sum(rng.normal() * np.cos(k * np.pi * f_grid + rng.uniform(0, 6))
               for k in range(1, 6))
    best = [np.argmin(rest - (n - 1) * 1.3 * f_grid) for n in (0, 1, 2)]
    assert best[0] <= best[1] <= best[2]


# ---- molecular calculations ------------------------------------------------
def solve(atoms, charge, spin):
    mol = gto.M(atom=atoms, basis=BASIS, charge=charge, spin=spin,
                unit="Angstrom", verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    pt = mp.MP2(mf, frozen=5)
    pt.kernel()
    return mf, mf.e_tot * HARTREE_EV, pt.e_tot * HARTREE_EV


def silyl(n, length, tilt):
    atoms = [("Si", (0.0, 0.0, 0.0))]
    atoms += [("H", tuple(length * u)) for u in bond_directions(tilt)]
    return solve(atoms, 1 - n, n % 2)


def silane(length):
    corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    atoms = [("Si", (0.0, 0.0, 0.0))]
    atoms += [("H", tuple(length * c / np.sqrt(3.0))) for c in corners]
    return solve(atoms, 0, 0)


def silicon_populations(mf):
    """3s and 3p populations of Si in intrinsic atomic orbitals."""
    mol, overlap = mf.mol, mf.get_ovlp()
    if np.ndim(mf.mo_occ) == 1:
        channels = [(mf.mo_coeff[:, mf.mo_occ > 0], 2.0)]
    else:
        channels = [(mf.mo_coeff[k][:, mf.mo_occ[k] > 0], 1.0)
                    for k in (0, 1)]
    pop = 0.0
    for occupied, weight in channels:
        local = vec_lowdin(iao(mol, occupied), overlap)
        pop = pop + weight * ((local.T @ overlap @ occupied) ** 2).sum(axis=1)
    assert abs(pop.sum() - mol.nelectron) < 1e-5
    labels = reference_mol(mol).ao_labels(fmt=None)
    pick = {shell: sum(p for p, lab in zip(pop, labels)
                       if lab[0] == 0 and lab[2] == shell)
            for shell in ("3s", "3p")}
    return pick["3s"], pick["3p"]


def parabola_minimum(x, y):
    x0, y0 = np.mean(x), np.mean(y)
    c2, c1, c0 = np.polyfit(np.array(x) - x0, np.array(y) - y0, 2)
    assert c2 > 0
    return x0 - c1 / (2 * c2), y0 + c0 - c1 ** 2 / (4 * c2)


lengths = [1.45, 1.48, 1.51]
r0, _ = parabola_minimum(lengths, [silane(r)[2] for r in lengths])
assert lengths[0] < r0 < lengths[-1]
silane_s, silane_p = silicon_populations(silane(r0)[0])

atom = gto.M(atom="Si", basis=BASIS, spin=2, verbose=0)
_, level, _, occ = atom_hf.get_atm_nrhf(atom)["Si"]
level, occ = np.asarray(level), np.asarray(occ)
e_s = level[occ > 1.9].max() * HARTREE_EV
e_p = level[(occ > 0.01) & (occ < 1.9)].max() * HARTREE_EV
gap = e_p - e_s
assert gap > 0

tetra = np.arcsin(1.0 / 3.0)
tilts = np.radians([0.0, 5.0, 10.0, 15.0, 0.0, 25.0, 30.0, 35.0])
tilts[4] = tetra
f_scan = s_fraction(tilts)
e_hf, e_mp2 = np.zeros((3, 8)), np.zeros((3, 8))
s_pop = np.zeros((3, 2))
for n in range(3):
    for k, tilt in enumerate(tilts):
        mf, e_hf[n, k], e_mp2[n, k] = silyl(n, r0, tilt)
        if k in (0, 4):
            s_pop[n, k // 4] = silicon_populations(mf)[0]

# filling lowers the energy of pyramidal shapes relative to the plane
assert np.all(np.diff(e_mp2[1] - e_mp2[0]) < 0)
assert np.all(np.diff(e_mp2[2] - e_mp2[1]) < 0)
plane_slope = (e_mp2[:, 1] - e_mp2[:, 0]) / f_scan[1]
assert plane_slope[0] > 0 > plane_slope[1] > plane_slope[2]
# the extra s charge brought by two dangling electrons grows with the tilt
s_gain = s_pop[2] - s_pop[0]
assert s_gain[1] > s_gain[0]

fine = np.linspace(0.0, tilts[-1], 3501)
curves = [CubicSpline(tilts, e - e[0], bc_type=((1, 0.0), "not-a-knot"))
          for e in e_mp2]
best_tilt = np.array([fine[np.argmin(c(fine))] for c in curves])
barrier = np.array([-c(fine).min() for c in curves])
assert best_tilt[0] < 1e-6 < best_tilt[1] < best_tilt[2] < fine[-1]
model_tilt = [fine[np.argmin(curves[1](fine)
                            - (n - 1) * gap * s_fraction(fine))]
              for n in range(3)]

odd_mp2 = (e_mp2[0] - e_mp2[2]) / 2.0
odd_hf = (e_hf[0] - e_hf[2]) / 2.0
fit = np.polyfit(f_scan, odd_mp2 - odd_mp2[0], 1)
gap_eff = fit[0]
gap_eff_hf = np.polyfit(f_scan, odd_hf - odd_hf[0], 1)[0]
fit_error = np.abs(np.polyval(fit, f_scan) - odd_mp2 + odd_mp2[0]).max()
even = e_mp2[0] + e_mp2[2] - 2.0 * e_mp2[1]
even_spread = even.max() - even.min()

# ---- neglected motion: bond stretching and umbrella zero-point energy ------
relaxed_r, relax_gain, zero_point = [], [], []
masses = atom_mass = silane(r0)[0].mol.atom_mass_list(isotope_avg=True)
m_si, m_h = masses[0], masses[1]
for n in range(3):
    trial_r = r0 + np.array([-0.04, 0.0, 0.04, 0.08])
    energy = np.array([silyl(n, r, best_tilt[n])[2] for r in trial_r])
    k = min(max(int(np.argmin(energy)), 1), 2)
    r_min, e_min = parabola_minimum(trial_r[k-1:k+2], energy[k-1:k+2])
    relaxed_r.append(r_min)
    relax_gain.append(energy[1] - e_min)
    b = best_tilt[n]
    inertia = (r0 * 1e-10) ** 2 * constants.atomic_mass * (
        3 * m_h * m_si / (3 * m_h + m_si) * np.cos(b) ** 2
        + 3 * m_h * np.sin(b) ** 2)
    stiffness = float(curves[n](b, 2)) * constants.e
    assert stiffness > 0
    omega = np.sqrt(stiffness / inertia)
    zero_point.append(0.5 * constants.hbar * omega / constants.e)
thermal = constants.k * 300.0 / constants.e

# ---- printed results -------------------------------------------------------
print(f"largest error of s count, tight binding: {count_error:.1e}")
print("ideal s count at f = 0.25, n = 0,1,2:",
      *[f"{1 + (n - 1) * s_fraction(tetra):.2f}" for n in range(3)])
print(f"SiH4 bond length, used for all scans: {r0 / 10:.4f} nm")
print(f"Si atom HF levels 3s, 3p: {e_s:.2f}, {e_p:.2f} eV")
print(f"Si atom s-p gap: {gap:.2f} eV")
print("MP2 energy from plane (eV): tilt deg, f, n=0, n=1, n=2")
for k in range(8):
    row = e_mp2[:, k] - e_mp2[:, 0]
    print(f"  {np.degrees(tilts[k]):5.2f} {f_scan[k]:6.3f}"
          f" {row[0]:8.3f} {row[1]:8.3f} {row[2]:8.3f}")
print("slope dE/df near plane, n=0,1,2 (eV):",
      *[f"{x:.2f}" for x in plane_slope])
for n in range(3):
    b = best_tilt[n]
    print(f"n={n}: tilt {np.degrees(b):.1f} deg, f {s_fraction(b):.3f}")
    print(f"  H-Si-H angle {bond_angle_deg(b):.1f} deg,"
          f" height {r0 * np.sin(b) / 10:.4f} nm")
    print(f"  depth below plane {barrier[n]:.3f} eV")
    print(f"  tilt from atomic gap and B=E_1:"
          f" {np.degrees(model_tilt[n]):.1f} deg")
    print(f"  relaxed bond {relaxed_r[n] / 10:.4f} nm,"
          f" gain {relax_gain[n]:.3f} eV")
    print(f"  umbrella zero-point energy {zero_point[n]:.3f} eV")
print(f"effective gap, MP2: {gap_eff:.2f} eV = {gap_eff / RYDBERG_EV:.3f} Ry")
print(f"effective gap, HF: {gap_eff_hf:.2f} eV")
print(f"effective / atomic gap: {gap_eff / gap:.2f}")
print(f"largest misfit of linear law: {fit_error:.3f} eV")
print(f"spread of E_0+E_2-2E_1 over scan: {even_spread:.3f} eV")
print(f"SiH4 populations 3s, 3p: {silane_s:.3f}, {silane_p:.3f} electrons")
print(f"SiH4 electrons per Si hybrid, q: {(silane_s + silane_p) / 4:.3f}")
print("3s population, plane, n=0,1,2:", *[f"{x:.3f}" for x in s_pop[:, 0]])
print("3s population, f=0.25, n=0,1,2:", *[f"{x:.3f}" for x in s_pop[:, 1]])
print(f"3s gain n=0 to 2: plane {s_gain[0]:.3f}, f=0.25 {s_gain[1]:.3f}")
print(f"ideal 3s gain at f=0.25: {2 * s_fraction(tetra):.3f} electrons")
print(f"thermal energy at 300 K: {thermal:.4f} eV")
print("OK")
```

Output:

```
largest error of s count, tight binding: 1.4e-08
ideal s count at f = 0.25, n = 0,1,2: 0.75 1.00 1.25
SiH4 bond length, used for all scans: 0.1473 nm
Si atom HF levels 3s, 3p: -15.82, -2.75 eV
Si atom s-p gap: 13.07 eV
MP2 energy from plane (eV): tilt deg, f, n=0, n=1, n=2
   0.00  0.000    0.000    0.000    0.000
   5.00  0.015    0.062   -0.055   -0.073
  10.00  0.062    0.250   -0.171   -0.270
  15.00  0.144    0.565   -0.263   -0.537
  19.47  0.250    0.958   -0.270   -0.775
  25.00  0.435    1.598   -0.138   -0.994
  30.00  0.667    2.333    0.141   -1.065
  35.00  0.981    3.232    0.587   -0.981
slope dE/df near plane, n=0,1,2 (eV): 4.07 -3.56 -4.74
n=0: tilt 0.0 deg, f 0.000
  H-Si-H angle 120.0 deg, height 0.0000 nm
  depth below plane -0.000 eV
  tilt from atomic gap and B=E_1: 0.0 deg
  relaxed bond 0.1456 nm, gain 0.009 eV
  umbrella zero-point energy 0.054 eV
n=1: tilt 17.7 deg, f 0.203
  H-Si-H angle 111.2 deg, height 0.0447 nm
  depth below plane 0.278 eV
  tilt from atomic gap and B=E_1: 17.7 deg
  relaxed bond 0.1474 nm, gain 0.000 eV
  umbrella zero-point energy 0.051 eV
n=2: tilt 29.9 deg, f 0.663
  H-Si-H angle 97.3 deg, height 0.0735 nm
  depth below plane 1.065 eV
  tilt from atomic gap and B=E_1: 35.0 deg
  relaxed bond 0.1528 nm, gain 0.072 eV
  umbrella zero-point energy 0.059 eV
effective gap, MP2: 2.18 eV = 0.160 Ry
effective gap, HF: 2.33 eV
effective / atomic gap: 0.17
largest misfit of linear law: 0.190 eV
spread of E_0+E_2-2E_1 over scan: 1.076 eV
SiH4 populations 3s, 3p: 1.022, 2.355 electrons
SiH4 electrons per Si hybrid, q: 0.844
3s population, plane, n=0,1,2: 1.133 1.062 1.024
3s population, f=0.25, n=0,1,2: 1.138 1.142 1.228
3s gain n=0 to 2: plane -0.109, f=0.25 0.090
ideal 3s gain at f=0.25: 0.500 electrons
thermal energy at 300 K: 0.0259 eV
OK
```
